# The Freysoldt-Neugebauer-Van de Walle correction for charged defects in supercells: a program that tests the result

```python
"""
Result under test: the energy of an isolated charged defect follows from a
periodic supercell as
    E_iso = E_per - E_lat - q*P,
E_per : supercell energy with uniform compensating background
E_lat : periodic minus isolated energy of a Gaussian model charge in uniform eps
P     : far plateau of (supercell potential - periodic model potential),
        both with zero cell average; P = -Delta up to order 1/volume^2
        for the centred spherical defect and cubic cells used here
Delta : integral of the isolated short-range potential, divided by cell volume.
The supercell side solves div(eps grad V) = -4 pi k (rho - mean rho) on a grid.
The isolated side uses Gauss's law and radial quadrature.
Units: nm, V, eV, elementary charges; k is the Coulomb constant in eV nm.
Potentials are those felt by a positive charge.
"""
import numpy as np
from scipy import constants, fft, integrate, special

K = constants.e / (4 * np.pi * constants.epsilon_0) * 1e9
Q = 2.0                  # defect charge
EPS = 20.0               # host static dielectric constant
EPS_CORE = 8.0           # dielectric constant at the defect centre
CORE = 0.15              # radius of the weakly screening core
SIGMA_D = 0.09           # width of the defect charge
SIGMA_M = 0.10           # width of the model charge
NEUTRAL = [(3.0, 0.07), (-3.0, 0.11)]   # charge pattern of neutral defect
CHARGED = NEUTRAL + [(Q, SIGMA_D)]
MODEL = [(Q, SIGMA_M)]
CELLS = [(1.02, 45), (1.53, 63), (2.04, 81)]   # edge, odd grid size


def eps_profile(r):
    return EPS - (EPS - EPS_CORE) * np.exp(-(r / CORE) ** 2)


def enclosed(r, parts):
    """Charge inside radius r for a sum of (charge, width) Gaussians."""
    total = 0.0
    for charge, width in parts:
        x = r / width
        total += charge * (special.erf(x / np.sqrt(2))
                           - np.sqrt(2 / np.pi) * x * np.exp(-x * x / 2))
    return total


def radial_integral(function, end=3.0):
    edges = [0.0, 0.1, 0.3, 0.8, end]
    return sum(integrate.quad(function, a, b, epsabs=1e-12, epsrel=1e-11,
                              limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def isolated_energy(parts):
    end = 3.0
    net = sum(charge for charge, _ in parts)
    inner = radial_integral(
        lambda r: enclosed(r, parts) ** 2 / (eps_profile(r) * r * r), end)
    return 0.5 * K * (inner + net ** 2 / (EPS * end))


def short_range_integral(parts, model):
    """Volume integral of isolated potential minus model potential."""
    return 4 * np.pi / 3 * K * radial_integral(
        lambda r: r * (enclosed(r, parts) / eps_profile(r)
                       - enclosed(r, model) / EPS))


class Cell:
    """Cubic periodic cell with the defect core at the origin."""

    def __init__(self, edge, n):
        self.edge, self.n, self.volume = edge, n, edge ** 3
        index = fft.fftfreq(n, 1 / n)
        half = fft.rfftfreq(n, 1 / n)
        x = edge * index / n
        self.r = np.sqrt(x[:, None, None] ** 2 + x[None, :, None] ** 2
                         + x[None, None, :] ** 2)
        g = 2 * np.pi / edge
        self.k = [g * index[:, None, None], g * index[None, :, None],
                  g * half[None, None, :]]
        self.k2 = self.k[0] ** 2 + self.k[1] ** 2 + self.k[2] ** 2
        safe = self.k2.copy()
        safe[0, 0, 0] = 1.0
        self.inverse_k2 = 1 / safe
        self.inverse_k2[0, 0, 0] = 0.0
        self.eps = eps_profile(self.r)

    def back(self, coefficients):
        return fft.irfftn(coefficients, s=(self.n,) * 3)

    def density_k(self, parts):
        rho = sum(c * np.exp(-0.5 * w * w * self.k2) for c, w in parts)
        rho = rho * self.n ** 3 / self.volume
        rho[0, 0, 0] = 0.0        # uniform compensating background
        return rho

    def model_potential(self, parts):
        return self.back(4 * np.pi * K / EPS
                         * self.density_k(parts) * self.inverse_k2)

    def apply(self, v):
        vk = fft.rfftn(v)
        out = 0.0
        for k in self.k:
            out = out - 1j * k * fft.rfftn(self.eps * self.back(1j * k * vk))
        return self.back(out)

    def solve(self, parts):
        """Preconditioned conjugate gradients; returns potential, energy."""
        rho = self.back(self.density_k(parts))
        residual = 4 * np.pi * K * rho
        target = 1e-10 * np.linalg.norm(residual)
        v = np.zeros_like(rho)
        direction, old = None, 1.0
        for _ in range(80):
            z = self.back(fft.rfftn(residual) * self.inverse_k2) / EPS
            new = np.sum(residual * z)
            direction = z if direction is None else z + new / old * direction
            image = self.apply(direction)
            step = new / np.sum(direction * image)
            v += step * direction
            residual = residual - step * image
            old = new
            if np.linalg.norm(residual) < target:
                break
        assert np.linalg.norm(residual) < target
        return v, 0.5 * np.sum(rho * v) * self.volume / self.n ** 3

    def plateau(self, difference):
        """Mean and spread outside the sphere inscribed in the cell."""
        far = difference[self.r > self.edge / 2]
        return far.mean(), far.max() - far.min()


def lattice_energy(width, edge, eps=EPS):
    n = np.arange(-30, 31)
    n2 = (n[:, None, None] ** 2 + n[None, :, None] ** 2
          + n[None, None, :] ** 2).ravel()
    g2 = (2 * np.pi / edge) ** 2 * n2[n2 > 0]
    periodic = 2 * np.pi / edge ** 3 * np.sum(np.exp(-width ** 2 * g2) / g2)
    return K * Q ** 2 / eps * (periodic - 1 / (2 * np.sqrt(np.pi) * width))


def point_lattice_energy(edge, tensor, split):
    """Ewald energy of point charges in a diagonal dielectric tensor."""
    tensor = np.array(tensor, float)
    n = np.arange(-8, 9)
    grid = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
    grid = grid[np.any(grid != 0, axis=1)]
    gamma = split * np.sqrt(tensor.mean()) / edge
    geg = ((2 * np.pi / edge * grid) ** 2) @ tensor
    distance = np.sqrt(((edge * grid) ** 2) @ (1 / tensor))
    root = np.sqrt(tensor.prod())
    total = (4 * np.pi / edge ** 3 * np.sum(np.exp(-geg / (4 * gamma ** 2))
                                            / geg)
             - np.pi / (edge ** 3 * gamma ** 2)
             + np.sum(special.erfc(gamma * distance) / distance) / root
             - 2 * gamma / (np.sqrt(np.pi) * root))
    return 0.5 * K * Q ** 2 * total


# Lattice energy: Gaussian reciprocal sum against point-charge Ewald sum.
edge0 = CELLS[0][0]
point = point_lattice_energy(edge0, [EPS] * 3, 2.0)
second_moment = 2 * np.pi * K * Q ** 2 * SIGMA_M ** 2 / (EPS * edge0 ** 3)
assert abs(point - point_lattice_energy(edge0, [EPS] * 3, 2.5)) < 1e-9
assert abs(point + second_moment - lattice_energy(SIGMA_M, edge0)) < 1e-8
madelung = -2 * EPS * edge0 * point / (K * Q ** 2)

# Supercells against the independently computed isolated defect.
e_iso = isolated_energy(CHARGED)
sr_integral = short_range_integral(CHARGED, MODEL)
core_moment = radial_integral(
    lambda r: r ** 4 * (1 / eps_profile(r) - 1 / EPS))
rows = []
for edge, n in CELLS:
    cell = Cell(edge, n)
    potential, e_per = cell.solve(CHARGED)
    p, spread = cell.plateau(potential - cell.model_potential(MODEL))
    e_lat = lattice_energy(SIGMA_M, edge)
    delta = sr_integral / cell.volume
    corrected = e_per - e_lat - Q * p
    predicted = -8 * np.pi ** 2 * K * Q ** 2 * core_moment / (
        9 * cell.volume ** 2)
    assert spread < 1e-4
    assert abs(e_per - e_iso - e_lat - 0.5 * Q * (p - delta)) < 3e-5
    assert abs(corrected - e_iso) < 3e-4
    assert abs(p + delta) < 3e-4
    rows.append((edge, e_per, e_lat, p, delta, corrected, predicted, spread))
    if edge == 1.53:
        # Higher-order leftover, in a cell where the tails do not overlap.
        assert abs((corrected - e_iso) / predicted - 1) < 0.10
        # The arbitrary width of the model charge must drop out.
        totals = []
        for width in (0.06, 0.12):
            shift, _ = cell.plateau(
                potential - cell.model_potential([(Q, width)]))
            totals.append(lattice_energy(width, edge) + Q * shift)
        width_change = abs(totals[1] - totals[0])
        lattice_change = abs(lattice_energy(0.12, edge)
                             - lattice_energy(0.06, edge))
        assert width_change < 1e-5 < lattice_change

# Neutral defect: no energy correction, but a shift of the potential zero.
small = Cell(*CELLS[0])
v_neutral, e_neutral = small.solve(NEUTRAL)
p_neutral, _ = small.plateau(v_neutral)
delta_neutral = short_range_integral(NEUTRAL, []) / small.volume
assert abs(p_neutral + delta_neutral) < 1e-5
assert abs(e_neutral - isolated_energy(NEUTRAL)) < 1e-5
_, per0, lat0, p0, delta0, corrected0, _, spread0 = rows[0]
neutral_reference_error = per0 - lat0 - Q * (p0 - p_neutral) - e_iso
assert abs(neutral_reference_error) > 50 * abs(corrected0 - e_iso)

# A defect charge much broader than the model charge spoils the plateau
# and the correction in this cell.
SIGMA_BROAD = 0.30
broad = NEUTRAL + [(Q, SIGMA_BROAD)]
v_broad, e_broad = small.solve(broad)
p_broad, spread_broad = small.plateau(v_broad - small.model_potential(MODEL))
broad_error = e_broad - lat0 - Q * p_broad - isolated_energy(broad)
assert spread_broad > 100 * spread0
assert abs(broad_error) > 10 * abs(corrected0 - e_iso)

# Rough estimates for the smallest cell (round inputs).
# The tensor changes the point-charge lattice energy only slightly, but this
# leaves out its larger effect on the flatness of the plateau.
# The elastic energy is relative to a cell free to change its volume, not to
# the isolated defect in an infinite crystal.
TENSOR = [16.0, 20.0, 24.0]
EPS_CLAMPED = 5.0
BULK_GPA, RELAX_VOLUME, TEMPERATURE = 200.0, 0.010, 900.0
anisotropic = point_lattice_energy(edge0, TENSOR, 2.0)
assert abs(anisotropic - point_lattice_energy(edge0, TENSOR, 2.5)) < 1e-8
bulk = BULK_GPA * 1e9 * 1e-27 / constants.e
elastic = 0.5 * bulk * RELAX_VOLUME ** 2 / small.volume
own_field = 10 * K * Q / (EPS * (edge0 / 2) ** 2)
image_field = 10 * 4 * np.pi * K * Q * CORE / (3 * EPS * small.volume)
thermal = constants.k * TEMPERATURE / constants.e
population = np.exp(abs(per0 - e_iso) / thermal)

print(f"Coulomb constant k = {K:.5f} eV nm")
print(f"charge q = {Q:.0f} e; host eps = {EPS:.0f}; core eps = {EPS_CORE:.0f}")
print(f"core radius = {CORE:.2f} nm; defect charge width = {SIGMA_D:.2f} nm")
print(f"model charge width = {SIGMA_M:.2f} nm")
print("neutral pattern (charge in e, width in nm):", NEUTRAL)
print(f"cubic Madelung constant = {madelung:.5f}")
print(f"isolated energy = {e_iso:.5f} eV")
print(f"short-range potential integral = {sr_integral:.5f} V nm^3")
for edge, per, lat, p, delta, corr, pred, spread in rows:
    print(f"cell edge {edge:.2f} nm, volume {edge ** 3:.4f} nm^3:")
    print(f"  supercell energy = {per:.5f} eV")
    print(f"  raw error = {per - e_iso:.5f} eV")
    print(f"  lattice energy = {lat:.5f} eV")
    print(f"  plateau P = {p:.5f} V; Delta = {delta:.5f} V")
    print(f"  plateau spread = {spread:.1e} V")
    print(f"  error with lattice term only = {per - lat - e_iso:.5f} eV")
    print(f"  fully corrected energy = {corr:.5f} eV")
    print(f"  leftover = {1e3 * (corr - e_iso):.4f} meV; "
          f"predicted {1e3 * pred:.4f} meV")
print("model width 0.06 to 0.12 nm, cell 1.53 nm:")
print(f"  lattice energy changes by {lattice_change:.5f} eV")
print(f"  full correction changes by {width_change:.1e} eV")
print("further results for the 1.02 nm cell:")
print(f"neutral-defect plateau = {p_neutral:.5f} V")
print(f"error if aligned to neutral defect = {neutral_reference_error:.5f} eV")
print(f"broad charge, width {SIGMA_BROAD:.2f} nm: error {broad_error:.4f} eV, "
      f"spread {spread_broad:.4f} V")
print(f"point-charge lattice energy = {point:.4f} eV")
print(f"  with eps tensor {TENSOR}: {anisotropic:.4f} eV")
print(f"  with clamped-ion eps {EPS_CLAMPED:.0f}: "
      f"{point * EPS / EPS_CLAMPED:.4f} eV")
print(f"  change if eps is 10 percent lower: {point / 0.9 - point:.4f} eV")
print(f"bulk modulus {BULK_GPA:.0f} GPa, relaxation volume "
      f"{RELAX_VOLUME:.3f} nm^3")
print(f"  fixed-volume elastic energy = {elastic:.4f} eV")
print(f"defect's own field at half the edge = {own_field:.2f} MV/cm")
print(f"artificial field at core radius (parabolic term, uniform host eps) = {image_field:.2f} MV/cm")
print(f"population factor of raw error at {TEMPERATURE:.0f} K = "
      f"{population:.0f}")
print("checks complete")
```

Printed output:

```
Coulomb constant k = 1.43996 eV nm
charge q = 2 e; host eps = 20; core eps = 8
core radius = 0.15 nm; defect charge width = 0.09 nm
model charge width = 0.10 nm
neutral pattern (charge in e, width in nm): [(3.0, 0.07), (-3.0, 0.11)]
cubic Madelung constant = 2.83730
isolated energy = 2.23503 eV
short-range potential integral = 0.01585 V nm^3
cell edge 1.02 nm, volume 1.0612 nm^3:
  supercell energy = 1.82174 eV
  raw error = -0.41329 eV
  lattice energy = -0.38350 eV
  plateau P = -0.01486 V; Delta = 0.01493 V
  plateau spread = 1.4e-05 V
  error with lattice term only = -0.02979 eV
  fully corrected energy = 2.23496 eV
  leftover = -0.0744 meV; predicted -0.0774 meV
cell edge 1.53 nm, volume 3.5816 nm^3:
  supercell energy = 1.96421 eV
  raw error = -0.27082 eV
  lattice energy = -0.26198 eV
  plateau P = -0.00442 V; Delta = 0.00443 V
  plateau spread = 2.5e-07 V
  error with lattice term only = -0.00884 eV
  fully corrected energy = 2.23502 eV
  leftover = -0.0067 meV; predicted -0.0068 meV
cell edge 2.04 nm, volume 8.4897 nm^3:
  supercell energy = 2.03315 eV
  raw error = -0.20188 eV
  lattice energy = -0.19814 eV
  plateau P = -0.00187 V; Delta = 0.00187 V
  plateau spread = 1.5e-08 V
  error with lattice term only = -0.00373 eV
  fully corrected energy = 2.23503 eV
  leftover = -0.0012 meV; predicted -0.0012 meV
model width 0.06 to 0.12 nm, cell 1.53 nm:
  lattice energy changes by 0.00546 eV
  full correction changes by 5.1e-12 eV
further results for the 1.02 nm cell:
neutral-defect plateau = -0.01119 V
error if aligned to neutral defect = -0.02245 eV
broad charge, width 0.30 nm: error 0.0249 eV, spread 0.0412 V
point-charge lattice energy = -0.4005 eV
  with eps tensor [16.0, 20.0, 24.0]: -0.4017 eV
  with clamped-ion eps 5: -1.6022 eV
  change if eps is 10 percent lower: -0.0445 eV
bulk modulus 200 GPa, relaxation volume 0.010 nm^3
  fixed-volume elastic energy = 0.0588 eV
defect's own field at half the edge = 5.54 MV/cm
artificial field at core radius (parabolic term, uniform host eps) = 0.85 MV/cm
population factor of raw error at 900 K = 206
checks complete
```
